**Lifetime ratio for remote, uncorrelated donors**

The program examines the ratio of transport lifetime τ_t to quantum lifetime τ_q for a two-dimensional electron gas with random donors at distance d. The ratio tends to (2k_F d)² when both k_F d and q_s d are large, where k_F is the Fermi wavevector and q_s the screening wavevector. It asserts the constant polarisability by principal-value integration at two wavevectors below 2k_F, and the golden-rule angular integral by a sum over plane waves. It also asserts both lifetimes, up to their common prefactor, by a matrix solution of the Boltzmann equation on the Fermi circle. Further assertions cover the closed screening factor, its strong-screening expansion and the −5/4 correction for perfect screening. For a GaAs-like channel with d = 40 nm, the output gives a ratio of 147.9 against a limiting value of 120.6, and the relative difference shrinks as d grows. Taken one at a time, finite channel thickness, background impurities and donor correlation lower the ratio to 110.1, 123.0 and 83.3. The correlation estimate uses a linear structure factor, which gives 0.192 at the wavevector where a small Monte Carlo run gives 0.222.

## Verification by program

```python
"""Transport-to-quantum lifetime ratio of a 2D electron gas with remote donors.

Result under test: tau_t/tau_q -> (2 kF d)^2 when kF d >> 1 AND qs d >> 1.
For kF d >> 1 alone the ratio is (2 kF d)^2 F(2 qs d), with F > 1.
Symbols (atomic units inside the program):
  n, n_ion  sheet densities of electrons and of random donors
  d         distance from the electron sheet to the donor plane
  mass, eps effective mass and dielectric constant
  kF, qs    Fermi wavevector and screening wavevector 2 mass/eps
  tau_q     inverse of the total scattering rate; tau_t: momentum lifetime
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.special import exp1, j0

a0_nm = sc.physical_constants["Bohr radius"][0] * 1e9
hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
time_s = sc.physical_constants["atomic unit of time"][0]
kB_eV = sc.k / sc.e

# ---------------------------------------------------------------- inputs
mass, eps = 0.067, 12.9
n_cm2, d_nm, temp_K = 3e11, 40.0, 1.5
background_cm3, background_depth_nm, freeze_K = 1e14, 500.0, 100.0

n = n_cm2 * 1e-14 * a0_nm**2
n_ion = n
d = d_nm / a0_nm
kF = np.sqrt(2 * np.pi * n)
qs = 2 * mass / eps
E_F = kF**2 / (2 * mass)

nodes, weights = np.polynomial.legendre.leggauss(60)


def angle_integrals(square, k, dist):
    """Integrals over 0..pi of square(q) and of square(q)(1-cos theta)."""
    edges = np.array([0, 1, 4, 12, 40]) / (k * dist)
    edges = np.unique(np.append(np.minimum(edges, np.pi), np.pi))
    total = momentum = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        theta = lo + (hi - lo) * (nodes + 1) / 2
        w = weights * (hi - lo) / 2
        half_sine = np.sin(theta / 2)
        value = square(2 * k * half_sine)
        total += np.sum(w * value)
        momentum += np.sum(w * value * 2 * half_sine**2)
    return total, momentum


def ratio(square, k, dist):
    total, momentum = angle_integrals(square, k, dist)
    return total / momentum


def screened_square(dist, q_screen):
    return lambda q: np.exp(-2 * q * dist) / (q + q_screen)**2


def screening_factor(q_screen_d):
    s = 2 * q_screen_d
    g = np.exp(s) * exp1(s)
    return 2 * (1 / s - g) / (1 + s - (s * s + 2 * s) * g)


# ------------------------------------- Fourier transform of a remote charge
for r in (0.3, 2.0):
    value = quad(lambda q: np.exp(-q) * j0(q * r), 0, 60, limit=300)[0]
    assert abs(value - 1 / np.sqrt(1 + r * r)) < 1e-7

# ------------- static polarisability over mass/pi, with kF = 1, from its sum
polar = []
for q in (0.5, 1.5):
    pv = quad(lambda x: np.sqrt(max(0.0, 1 - x * x)), -1, 1,
              weight="cauchy", wvar=-q / 2, limit=400)[0]
    polar.append(2 * pv / (np.pi * q))
    assert abs(polar[-1] - 1) < 1e-4
q = 2.5
plain = quad(lambda x: np.sqrt(max(0.0, 1 - x * x)) / (x + q / 2), -1, 1)[0]
polar.append(2 * plain / (np.pi * q))
assert polar[-1] < 0.9      # constancy really ends above 2 kF

# ------------ golden rule: plane-wave sum with a narrow Gaussian for delta(E)
kd, qk = kF * d, qs / kF
shape = screened_square(kd, qk)           # lengths in units of 1/kF
axis = np.linspace(-1.05, 1.05, 1501)
kx, ky = np.meshgrid(axis, axis)
sigma = 0.003
delta = np.exp(-((kx**2 + ky**2 - 1) / 2 / sigma)**2 / 2)
delta /= sigma * np.sqrt(2 * np.pi)
wave_sum = np.sum(delta * shape(np.hypot(kx - 1, ky))) * (axis[1] - axis[0])**2
circle_total, circle_momentum = angle_integrals(shape, 1.0, kd)
# the finite Gaussian width rounds the cusp at q = 0 by a few parts in 1000
assert abs(wave_sum / (2 * circle_total) - 1) < 0.01
del kx, ky, delta

# --------------- Boltzmann equation solved as a matrix on the Fermi circle
points = 1200
phi = 2 * np.pi * np.arange(points) / points
jump = shape(2 * np.abs(np.sin((phi[:, None] - phi[None, :]) / 2)))
jump *= 2 * np.pi / points
out_rate = jump.sum(axis=1)
collision = np.diag(out_rate) - jump
collision += out_rate[0] / points         # removes the constant null vector
response = np.linalg.solve(collision, np.cos(phi))
tau_boltzmann = 2 * np.mean(response * np.cos(phi))
ratio_boltzmann = tau_boltzmann * out_rate[0]
assert abs(tau_boltzmann * 2 * circle_momentum - 1) < 2e-3
assert abs(ratio_boltzmann * circle_momentum / circle_total - 1) < 2e-3

# ------------------------- perfect screening: (2 kF d)^2 - 5/4 + O(1/(kF d)^2)
offsets = []
for x in (5.0, 20.0, 80.0):
    offsets.append(ratio(lambda q: np.exp(-2 * q * x), 1.0, x) - 4 * x * x)
    assert abs(offsets[-1] + 1.25) < 40 / (4 * x)**2

# ------------------- finite screening: closed factor against full quadrature
for y in (0.1, 1.0, 10.0):
    x = 200.0
    full = ratio(screened_square(x, y / x), 1.0, x) / (2 * x)**2
    assert abs(full / screening_factor(y) - 1) < 1e-3
    if y == 0.1:
        weak_factor = full
assert weak_factor > 5                    # large kF d alone is not enough
assert abs(screening_factor(50.0) - 1 - 2 / 50.0) < 10 / 100.0**2

# ------------------ strong screening: quantum mean free path is 4 d n/n_ion
far = 100 / kF
total = angle_integrals(lambda q: (np.pi / mass)**2 * np.exp(-2 * q * far),
                        kF, far)[0]
path = kF / mass / (n_ion * mass / np.pi * total)
assert abs(path / (4 * far * n / n_ion) - 1) < 1e-3

# ------------------------------------------------------------ worked example
coulomb = (2 * np.pi / eps)**2


def ion_square(q):
    return coulomb * screened_square(d, qs)(q)


total, momentum = angle_integrals(ion_square, kF, d)
rate_q = n_ion * mass / np.pi * total
rate_t = n_ion * mass / np.pi * momentum
ratio_model = rate_q / rate_t
law = (2 * kF * d)**2
factor = screening_factor(qs * d)
assert abs(ratio_model / (law * factor) - 1) < 0.05
approach = []
for multiple in (1, 2, 4, 8, 16):
    dist = multiple * d
    approach.append((dist * a0_nm, ratio(screened_square(dist, qs), kF, dist)
                     / (2 * kF * dist)**2))
excess = [value - 1 for _, value in approach]
assert all(b < a for a, b in zip(excess[:-1], excess[1:]))
assert 0 < excess[-1] < 0.03


def mobility(rate):
    return sc.e * time_s / rate / (mass * sc.m_e) * 1e4


# --------------------------- neglected: thickness of the channel wave function
b = (48 * np.pi * mass / eps * 11 / 32 * n)**(1 / 3)
gap = d - 3 / b                           # interface to donor plane
assert gap > 0


def overlap(x):
    return (8 + 9 * x + 3 * x * x) / (8 * (1 + x)**3)


def density(z):
    return z * z * np.exp(-z) / 2


for x in (0.3, 1.0):
    double = 2 * dblquad(lambda zi, z: density(z) * density(zi)
                         * np.exp(-x * (z - zi)), 0, 50, 0, lambda z: z)[0]
    assert abs(double - overlap(x)) < 1e-5
    single = quad(lambda z: density(z) * np.exp(-x * z), 0, 60)[0]
    assert abs(single - (1 + x)**-3) < 1e-7


def thick_square(q):
    return (np.exp(-2 * q * gap) * (1 + q / b)**-6
            / (q + qs * overlap(q / b))**2)


ratio_thick = ratio(thick_square, kF, d)

# ------------------------------------- neglected: uniform background impurities
n_back = background_cm3 * 1e-21 * a0_nm**3
depth = background_depth_nm / a0_nm


def layer_sum(q):
    return -np.expm1(-2 * q * depth) / q


q_test = 1 / depth
direct = 2 * quad(lambda z: np.exp(-2 * q_test * z), 0, depth)[0]
assert abs(direct / layer_sum(q_test) - 1) < 1e-8
back_total, back_momentum = angle_integrals(
    lambda q: coulomb * layer_sum(q) / (q + qs)**2, kF, d)
back_q = n_back * mass / np.pi * back_total
back_t = n_back * mass / np.pi * back_momentum
ratio_back = (rate_q + back_q) / (rate_t + back_t)

# ------------- neglected: donor charges correlated at their freezing temperature
kT_freeze = kB_eV * freeze_K / hartree_eV


def donor_repulsion(q):                   # bare repulsion minus image in the gas
    return 2 * np.pi * -np.expm1(-2 * q * d) / (eps * q)


def structure(q):
    return 1 / (1 + n_ion * donor_repulsion(q) / kT_freeze)


corr_total, corr_momentum = angle_integrals(
    lambda q: ion_square(q) * structure(q), kF, d)
ratio_corr = corr_total / corr_momentum

# Monte Carlo of the donor charges, many periodic boxes side by side
rng = np.random.default_rng(7)
boxes, ions, sweeps, burn = 80, 36, 120, 40
side = np.sqrt(ions / n_ion)
modes = np.array([(i, j) for i in range(0, 7) for j in range(-6, 7)
                  if i > 0 or j > 0], dtype=float)
q_modes = 2 * np.pi / side * np.hypot(modes[:, 0], modes[:, 1])
cost = donor_repulsion(q_modes) / (side**2 * kT_freeze)
place = rng.random((boxes, ions, 2))
wave = np.exp(2j * np.pi * place @ modes.T)
rho = wave.sum(axis=1)
lowest = np.hypot(modes[:, 0], modes[:, 1]) < 1.01
samples = []
for sweep in range(sweeps):
    for ion in range(ions):
        trial = place[:, ion] + rng.uniform(-0.12, 0.12, (boxes, 2))
        new_wave = np.exp(2j * np.pi * trial @ modes.T)
        new_rho = rho + new_wave - wave[:, ion]
        change = (np.abs(new_rho)**2 - np.abs(rho)**2) @ cost
        accept = rng.random(boxes) < np.exp(-np.maximum(change, 0))
        place[accept, ion] = trial[accept]
        wave[accept, ion] = new_wave[accept]
        rho[accept] = new_rho[accept]
    if sweep >= burn:
        samples.append(np.mean(np.abs(rho[:, lowest])**2) / ions)
s_monte_carlo = np.mean(samples)
q_low = 2 * np.pi / side
s_linear = structure(q_low)
# linear theory omits short-range correlation, an effect of order 10-20 percent
assert abs(s_monte_carlo / s_linear - 1) < 0.3

# ---------------------------- size of the potential and spacing of collisions
variance = n_ion * quad(lambda u: u / d**2 / (2 * np.pi) * ion_square(u / d),
                        0, 30, epsabs=0)[0]
free_path = kF / mass / rate_q
tau_q_s = time_s / rate_q
field_T = mass * sc.m_e / (sc.e * tau_q_s)

# ------------------------------------------------------------------- output
print(f"effective mass (electron masses)            {mass:.3f}")
print(f"dielectric constant                         {eps:.1f}")
print(f"electron and donor sheet density (cm^-2)    {n_cm2:.1e}")
print(f"donor distance d (nm)                       {d_nm:.1f}")
print(f"Fermi wavevector kF (1/nm)                  {kF / a0_nm:.4f}")
print(f"screening wavevector qs (1/nm)              {qs / a0_nm:.4f}")
print(f"Fermi energy (eV)                           {E_F * hartree_eV:.5f}")
print(f"kF d                                        {kF * d:.3f}")
print(f"qs d                                        {qs * d:.3f}")
print(f"limiting law (2 kF d)^2                     {law:.1f}")
print(f"screening factor F                          {factor:.4f}")
print(f"first-order estimate 1 + 2/(qs d)           {1 + 2 / (qs * d):.4f}")
print(f"(2 kF d)^2 F                                {law * factor:.1f}")
print(f"ratio tau_t/tau_q, full angular integrals   {ratio_model:.1f}")
print(f"same ratio, Boltzmann matrix                {ratio_boltzmann:.1f}")
print(f"quantum lifetime (ps)                       {tau_q_s * 1e12:.3f}")
print(f"transport lifetime (ps)                     {time_s / rate_t * 1e12:.1f}")
print(f"mobility, remote donors only (cm2/Vs)       {mobility(rate_t):.3e}")
print(f"field where omega_c tau_q = 1 (T)           {field_T:.3f}")
angle = np.degrees(np.arccos(1 - 1 / ratio_model))
print(f"typical deflection arccos<cos> (degrees)    {angle:.2f}")
for dist, value in approach:
    print(f"ratio/(2 kF d)^2 at d = {dist:5.0f} nm            {value:.4f}")
print(f"ratio/(2 kF d)^2 at kF d=200, qs d=0.1      {weak_factor:.2f}")
for x, value in zip((5, 20, 80), offsets):
    print(f"perfect screening, ratio-(2kFd)^2, kFd={x:3d}  {value:.4f}")
for x, value in zip((0.5, 1.5, 2.5), polar):
    print(f"polarisability/(m/pi) at q = {x:.1f} kF         {value:.4f}")
print(f"mean depth of channel wave function (nm)    {3 / b * a0_nm:.2f}")
print(f"ratio with finite channel thickness         {ratio_thick:.1f}")
print(f"background impurity density (cm^-3)         {background_cm3:.1e}")
print(f"background depth on each side (nm)          {background_depth_nm:.0f}")
print(f"mobility, background only (cm2/Vs)          {mobility(back_t):.3e}")
print(f"mobility, donors + background (cm2/Vs)      {mobility(rate_t + back_t):.3e}")
print(f"ratio, donors + background                  {ratio_back:.1f}")
print(f"donor freezing temperature (K)              {freeze_K:.0f}")
print(f"ratio with correlated donor charges         {ratio_corr:.1f}")
print(f"tau_q gain from correlation (factor)        {total / corr_total:.2f}")
print(f"tau_t gain from correlation (factor)        {momentum / corr_momentum:.2f}")
print(f"wavevector of structure-factor check (1/nm) {q_low / a0_nm:.4f}")
print(f"structure factor, linear theory             {s_linear:.3f}")
print(f"structure factor, Monte Carlo               {s_monte_carlo:.3f}")
print(f"temperature (K)                             {temp_K:.1f}")
print(f"kT/E_F                                      {kB_eV * temp_K / (E_F * hartree_eV):.4f}")
print(f"rms potential/E_F                           {np.sqrt(variance) / E_F:.3f}")
print(f"quantum mean free path (nm)                 {free_path * a0_nm:.1f}")
print(f"quantum mean free path/d                    {free_path / d:.2f}")
print("PASS")
```

Running it gives:

```
effective mass (electron masses)            0.067
dielectric constant                         12.9
electron and donor sheet density (cm^-2)    3.0e+11
donor distance d (nm)                       40.0
Fermi wavevector kF (1/nm)                  0.1373
screening wavevector qs (1/nm)              0.1963
Fermi energy (eV)                           0.01072
kF d                                        5.492
qs d                                        7.852
limiting law (2 kF d)^2                     120.6
screening factor F                          1.2367
first-order estimate 1 + 2/(qs d)           1.2547
(2 kF d)^2 F                                149.2
ratio tau_t/tau_q, full angular integrals   147.9
same ratio, Boltzmann matrix                147.9
quantum lifetime (ps)                       0.755
transport lifetime (ps)                     111.6
mobility, remote donors only (cm2/Vs)       2.929e+06
field where omega_c tau_q = 1 (T)           0.505
typical deflection arccos<cos> (degrees)    6.67
ratio/(2 kF d)^2 at d =    40 nm            1.2257
ratio/(2 kF d)^2 at d =    80 nm            1.1196
ratio/(2 kF d)^2 at d =   160 nm            1.0616
ratio/(2 kF d)^2 at d =   320 nm            1.0313
ratio/(2 kF d)^2 at d =   640 nm            1.0158
ratio/(2 kF d)^2 at kF d=200, qs d=0.1      12.92
perfect screening, ratio-(2kFd)^2, kFd=  5  -1.3201
perfect screening, ratio-(2kFd)^2, kFd= 20  -1.2538
perfect screening, ratio-(2kFd)^2, kFd= 80  -1.2502
polarisability/(m/pi) at q = 0.5 kF         1.0000
polarisability/(m/pi) at q = 1.5 kF         1.0000
polarisability/(m/pi) at q = 2.5 kF         0.4000
mean depth of channel wave function (nm)    12.09
ratio with finite channel thickness         110.1
background impurity density (cm^-3)         1.0e+14
background depth on each side (nm)          500
mobility, background only (cm2/Vs)          1.333e+07
mobility, donors + background (cm2/Vs)      2.402e+06
ratio, donors + background                  123.0
donor freezing temperature (K)              100
ratio with correlated donor charges         83.3
tau_q gain from correlation (factor)        13.60
tau_t gain from correlation (factor)        7.67
wavevector of structure-factor check (1/nm) 0.0574
structure factor, linear theory             0.192
structure factor, Monte Carlo               0.222
temperature (K)                             1.5
kT/E_F                                      0.0121
rms potential/E_F                           0.081
quantum mean free path (nm)                 179.0
quantum mean free path/d                    4.48
PASS
```
